# Wurtzite Quantum Wells with Burt-Foreman Ordering and Without Spurious States

## The result

A wurtzite well grown along the $c$ axis $z$ is described by envelopes for one conduction function $S$ and three valence functions $X,Y,Z$, with spin. Two conditions on the coefficients keep its gap clean:

1. the remote conduction coefficients $a'$ (along $c$) and $a'_x$ (in the plane) are nonnegative in every layer;
2. the remote valence quadratic form can be made nonpositive in every layer by one common constant $t$, defined below.

Then no eigenvalue lies between the highest valence edge and the lowest conduction edge. This holds for the differential operator and for its linear-element matrix on any mesh whose nodes include the interfaces. The conditions are sufficient, not necessary.

If instead $a'<0$ while the valence coefficient $l'$ is also negative, short waves propagate inside the gap. They solve the continuum model, so a finer mesh does not remove them.

## What the naive scheme leaves undecided

Set $k=-i\,d/dz$, $c=\hbar^2/2m_0=0.0381\ \mathrm{eV\,nm^2}$, $k_y=0$, and let $k_x$ be a real number. A bulk Hamiltonian contains products such as $Nk_xk_z$. The naive route replaces $k_z$ by $k$ and symmetrizes by hand. But $N$ depends on $z$ and does not commute with $k$, so the order must come from the elimination of remote bands.

A remote state $m$ couples $X$ to $Z$ through two momentum factors, with its energy denominator between them. If $m$ is $s$-like, $X$ reaches it through $k_x$ and $Z$ through $k$. If $m$ transforms like $xz$, the roles are exchanged. Hence

$$H_{XZ}=c\,(k_xN_+k+kN_-k_x).$$

Let one $xz$-like class dominate, with scaled couplings $\alpha$ (to $X$ through $k$) and $\beta$ (to $Z$ through $k_x$), of equal sign. The corresponding diagonal coefficients contain the free-electron term 1:

$$M_2=1-\alpha^2,\quad M_3=1-\beta^2,\quad N_-=-\alpha\beta=-\sqrt{(1-M_2)(1-M_3)}.$$

In terms of the usual valence parameters $A_i$, in units of $c$,

$$L_1=A_2+A_4+A_5,\quad M_1=A_2+A_4-A_5,\quad M_2=A_1+A_3,$$
$$M_3=A_2,\quad L_2=A_1,\quad N=\sqrt2A_6 .$$

These coefficients still contain the effect of $S$, which is now explicit. With the same coupling $P=\sqrt{cE_p}$ to $X$ and $Z$, its second-order contribution to $L_1$, $L_2$ and $N_+$ is $-E_p/E_g$, if the small valence splittings are neglected. Removing it gives

$$L'_1=L_1+\frac{E_p}{E_g},\quad l'=L_2+\frac{E_p}{E_g},\quad N_+=N-N_-+\frac{E_p}{E_g}.$$

I take $P$ constant through the structure, so the first-order term $iPk$ has no ordering ambiguity.

## The four-component operator

Reflection $y\to-y$ reverses $Y$ and acts on spin as $\sigma_y$. It commutes with $H$ at $k_y=0$, so eight components split into two blocks of four. One block contains $S,X,Z$ with $\sigma_y=+1$ and $Y$ with $\sigma_y=-1$. In the order $(S,X,Z,Y)$,

$$H=kAk+kQ+Q^\dagger k+C,\qquad A=c\,\mathrm{diag}(a',M_2,l',M_2).$$

The nonzero elements of $Q$ are

$$Q_{SZ}=\tfrac{iP}{2},\quad Q_{ZS}=-\tfrac{iP}{2},\quad Q_{XZ}=cN_-k_x,\quad Q_{ZX}=cN_+k_x .$$

Indeed, $kQ_{XZ}+Q_{ZX}^*k$ reproduces $H_{XZ}$, and the two halves of the $S$-$Z$ term add to $iPk$. The matrix $C$ holds the band edges, $C_{SX}=iPk_x$ with its conjugate, and $ck_x^2\,\mathrm{diag}(a'_x,L'_1,M_3,M_1)$.

Crystal-field and spin-orbit terms add, in the order $(X,Z,Y)$,

$$\begin{pmatrix}\Delta_1&i\Delta_3&-i\Delta_2\\-i\Delta_3&0&\Delta_3\\i\Delta_2&\Delta_3&\Delta_1\end{pmatrix}.$$

The vector $(1,0,i)$ has eigenvalue $\Delta_1+\Delta_2$. The combination $(1,0,-i)/\sqrt2$ has energy $\Delta_1-\Delta_2$ and couples to $Z$ with strength $\sqrt2\Delta_3$. For $\Delta_1=10$ meV and $\Delta_2=\Delta_3=6$ meV these two give $2\pm\sqrt{2^2+72}$ meV, about 10.7 and $-6.7$ meV. The 16 meV level is therefore the valence edge $E_v$, and $Z$ lies at $E_v-\Delta_1-\Delta_2$ before coupling.

## How a correct mass can give a wrong operator

The conduction mass $m$ (in units of $m_0$) does not fix $a'$ until $E_p$ is chosen. At small $k$, second-order elimination of the valence block $H_v$ gives

$$E=E_c+ca'k^2+P^2k^2G,\qquad G=[(E_c-H_v)^{-1}]_{ZZ}.$$

Since $P^2=cE_p$, matching to $E_c+ck^2/m$ requires

$$a'=\frac1m-E_pG .$$

The in-plane $a'_x$ follows with the $XX$ element. To the accuracy $G\approx1/E_g$, the condition $a'\ge0$ reads $E_p\le E_g/m$. A larger $E_p$ keeps the mass at small $k$ but makes the bare conduction term $ca'k^2$ negative. If $l'<0$ as well, the coupled conduction band then turns down at large $k$.

To see the consequence, take $k_x=0$ and neglect the small valence splittings. The bulk equation is

$$(E_c+ca'k^2-E)(E_v+cl'k^2-E)=cE_pk^2 .$$

With $x=ck^2$, expansion gives

$$a'l'x^2+bx+(E_c-E)(E_v-E)=0,$$
$$b=a'(E_v-E)+l'(E_c-E)-E_p .$$

A propagating wave needs a positive $x$. Inside the gap the constant term is negative.

- For $a'>0,\ l'<0$, each term of $b$ is negative. The roots have a positive product and, if real, the negative sum $-b/(a'l')$. Neither can be positive.
- For $a'=0$, the single root is $-(E_c-E)(E_v-E)/b<0$.
- For $a',l'<0$, the product of the roots is negative, so one root is positive. This is the spurious wave.

Bound electrons lie above the well's $E_c$, where the constant term is positive. With $a'>0$ and $l'<0$ the product of the roots is then negative, leaving one propagating wave: the physical one. With both coefficients negative, a second, short wave accompanies it when $b<0$ and the discriminant is positive. This happens just above the edge: at $E=E_c$ the constant term vanishes, and the mass fit with $G\approx1/E_g$ gives $b=-(a'E_g+E_p)=-E_g/m<0$.

## A condition that includes the interfaces

Bulk roots do not settle what happens at an interface when $k_x\ne0$. For that, consider the remote valence form. Its coupled $X$-$Z$ part is the integral of $c$ times

$$L'_1|k_xX|^2+l'|kZ|^2+2\mathrm{Re}[(k_xX)^*N_+kZ]$$
$$+M_2|kX|^2+M_3|k_xZ|^2+2\mathrm{Re}[(kX)^*N_-k_xZ].$$

The $Y$ terms, $M_2|kY|^2+M_1|k_xY|^2$, stand alone. Now replace $N_+$ by $N_+-t$ and $N_-$ by $N_-+t$. The operator changes by

$$ck_x(-tk+kt)=ck_x[k,t]=-ick_x\frac{dt}{dz},$$

which vanishes if $t$ is the same constant in all layers. A two-variable quadratic form with negative diagonal coefficients is nonpositive when its off-diagonal coefficient does not exceed the geometric mean of their magnitudes. Condition 2 is therefore met if $M_1,M_2,M_3,L'_1,l'<0$ and one $t$ satisfies, in every layer,

$$|N_-+t|\le\sqrt{M_2M_3},\qquad |N_+-t|\le\sqrt{L'_1l'} .$$

To prove the result, write an eigenstate as $(f,g)$, with conduction part $f$ and valence part $g$, and let $W$ be their coupling. Testing the eigenvalue equation separately with $f$ and $g$ gives

$$\langle f|H_c-E|f\rangle+\langle f|Wg\rangle=0,$$
$$\langle g|W^\dagger f\rangle+\langle g|H_v-E|g\rangle=0 .$$

The first equation shows that $\langle f|Wg\rangle$ is real, so it equals its conjugate $\langle g|W^\dagger f\rangle$. Subtraction leaves

$$\langle f|H_c-E|f\rangle=\langle g|H_v-E|g\rangle .$$

For $E$ inside the gap the left side is positive unless $f=0$, and the right side is negative unless $g=0$. Both must vanish, so there is no eigenstate. An electrostatic potential is included by adding it to the local edges before the gap is determined.

The proof uses no property of $W$ beyond Hermiticity of the whole. It also holds in a finite-element space, because $(f,0)$ and $(0,g)$ are both allowed trial functions there.

## Discretization and its own artefact

Multiplying by $F^\dagger$ and integrating by parts, with $F=0$ at the outer walls, gives the form to be discretized:

$$\int\left(F'^\dagger AF'+iF'^\dagger QF-iF^\dagger Q^\dagger F'+F^\dagger CF\right)dz .$$

No coefficient is differentiated. The form also supplies the interface conditions: if no diagonal element of $A$ vanishes, $F$ and $(Ak+Q)F$ are continuous. Where $a'=0$, $S$ has no derivative term of its own and may jump at an interface. With linear functions on an element of length $h$, the required matrices are

$$K=\frac1h\begin{pmatrix}1&-1\\-1&1\end{pmatrix},\quad
D=\frac12\begin{pmatrix}-1&-1\\1&1\end{pmatrix},\quad
\mathcal M=\frac h6\begin{pmatrix}2&1\\1&2\end{pmatrix}.$$

The element Hamiltonian is $K\otimes A+iD\otimes Q-iD^T\otimes Q^\dagger+\mathcal M\otimes C$, and the overlap matrix is $\mathcal M\otimes1$.

This scheme has a weakness when $a'=0$. For nodal values $e^{iqnh}$ in a uniform layer, the overlap factor is $\mu=(2+\cos qh)/3$, and $k$ and $k^2$ become

$$\kappa_1=\frac{\sin qh}{h\mu},\qquad \kappa_2=\frac{2-2\cos qh}{h^2\mu}.$$

At $qh=\pi$ the signs alternate from node to node, and $\mu=1/3$, $\kappa_1=0$, $\kappa_2=12/h^2$. The sawtooth $S$ state has energy $E_c+12ca'/h^2$. For $a'=0.902$ and $h=0.05$ nm this is about 165 eV above the edge, which is harmless. For $a'=0$ it sits at the edge itself.

Near that point write $q=\pi/h+p$, so that $\kappa_1\approx-3p$. The $Z$ state lies lower by about $12c|l'|/h^2$, and second-order coupling gives

$$E-E_c\approx\frac{9cE_pp^2}{12c|l'|/h^2}=\frac34\frac{E_p}{|l'|}p^2h^2 .$$

These levels fall toward the edge as $h^2$. They do not violate the gap result, since they lie above the edge, but they mix with the energy range of the bound electrons.

## Classifying a computed state

The order of the decisions matters.

1. Compute $a'$, $a'_x$ and the interval of $t$ for every layer. If the conditions hold, the gap is certified.
2. If they fail, look for real bulk roots at the energy of interest. Roots beyond $\pi/c_0$, with $c_0$ the lattice period along $z$, lie outside the range of an envelope theory.
3. Measure the Fourier weight of the eigenvector beyond $\pi/c_0$. Large weight marks a short-wave state.
4. Refine the mesh. A sawtooth level moves strongly with $h$: toward the edge as $h^2$ if $a'=0$, and otherwise away from it, roughly as $1/h^2$ (downward if $a'<0$). A spurious solution of the continuum model converges to a finite energy, and the number of such states in the gap settles; because its wavelength is short, a single level can still move by tenths of an eV between meshes.

Low Fourier weight describes one state and does not certify the operator that produced it. If the first step fails because $a'$ or $a'_x$ is negative, a smaller $E_p$, with both coefficients refitted to the same mass, removes that fault; the interval of $t$ must then be computed again. That choice has an optical cost, because $E_p$ also sets the interband matrix element.

## A nitride well

A 3 nm GaN well lies between two 6 nm $\mathrm{Al_{0.3}Ga_{0.7}N}$ barriers. The rough parameters are gaps of 3.40 and 4.10 eV, electron masses of 0.20 and 0.23, and conduction and valence offsets of 0.50 and 0.20 eV. The well's valence edge is the energy zero. Both layers use $\Delta_1=10$ meV and $\Delta_2=\Delta_3=6$ meV; this is a simplification, since aluminium lowers $\Delta_1$ and can make it negative. The valence parameters are

- well: $A_1,\ldots,A_6=-7.2,-0.44,6.7,-3.5,-3.4,-4.9$;
- barrier: $-6.2,-0.38,5.75,-2.8,-2.8,-3.9$.

**Choosing $E_p$.** In the well $G\approx1/(3.416\ \mathrm{eV})$, the denominator being $E_g+\Delta_1+\Delta_2$. For $E_p=14$ eV,

$$a'=5-\frac{14}{3.416}=0.902 .$$

The barrier value is 0.946. At $E_p=21$ eV the two values become $-1.148$ and $-0.754$, with unchanged masses. The well coefficient vanishes at $E_p=17.08$ eV.

**Ordering.** For $E_p=14$ eV the well has $N_-=-\sqrt{1.5\times1.44}=-1.470$ and $N_+=-6.930+1.470+4.118=-1.342$. Together the layers allow $1.001\le t\le1.809$, so condition 2 holds. Symmetrized ordering also passes, with $0.937\le t\le1.464$. In this structure, then, symmetrization does not put states in the gap; it shifts levels.

The shift has a definite origin. Symmetrizing is the replacement above with $t$ equal to the layer-dependent $d=(N_+-N_-)/2$, which leaves delta functions at the interfaces. If $s$ runs from Burt-Foreman ($s=0$) to symmetrized ordering ($s=1$), first-order perturbation theory gives

$$\frac{dE}{ds}=2ck_x\sum_j\delta d_j\,\mathrm{Im}(X^*Z)_{z_j},$$

where $\delta d_j$ is the jump from left to right. For the top hole at $k_x=1\ \mathrm{nm^{-1}}$ this formula gives 0.1519 meV at $s=0$, as does direct numerical differentiation. The full shift is 0.18 meV. At $k_x=0$ the ordering term vanishes.

**Accuracy.** Energies can also be found without a mesh. Each layer has eight bulk waves. Four decaying waves on each side and eight in the well give 16 amplitudes. Continuity of $F$ and $(Ak+Q)F$ at two interfaces gives 16 homogeneous linear equations for them, which have a nonzero solution only when $E$ is an eigenvalue. At $k_x=0.5\ \mathrm{nm^{-1}}$ this matching gives 3.541697 eV for the electron and $-0.023680$ eV for the hole. The extrapolated finite-element energies agree to all these digits, and halving $h$ reduces the change between successive meshes by a factor close to 4. The digits measure numerical agreement, not the accuracy of the model.

**The failed model.** With $E_p=21$ eV and $k_x=0$, each mirror block has 18 states in the gap, both at $h=0.025$ nm and at $h=0.0125$ nm. Adding $L[k(E_v)-k(E_c)]/\pi$ over the layers, with $k$ the spurious root, $L$ the layer thickness and both energies taken at the well's edges, also gives 18.0. Reflection phases could have changed this estimate by a few, so the closeness is partly fortuitous.

On the finer mesh, the state nearest midgap lies at 1.758 eV. This energy is not converged: the same state lies at 1.17 eV for $h=0.025$ nm and tends to about 1.95 eV as the mesh is refined, while the count stays at 18. Its well root follows from $a'l'=1.176$, $b=-20.66$ eV and a constant term of $-2.887\ \mathrm{eV^2}$:

$$x=\frac{20.66+\sqrt{20.66^2+4(1.176)(2.887)}}{2(1.176)}\approx17.7\ \mathrm{eV}.$$

Thus $k=\sqrt{17.7/0.0381}\approx21.6\ \mathrm{nm^{-1}}$. The barrier root is $26.6\ \mathrm{nm^{-1}}$, and the largest Fourier component, at $26.8\ \mathrm{nm^{-1}}$, matches it within the Fourier spacing $2\pi/15\approx0.42\ \mathrm{nm^{-1}}$. With $c_0=0.52$ nm the cutoff is only $6.04\ \mathrm{nm^{-1}}$. States in the central half of the gap have at least 97% of their weight beyond it.

The same failed model has an ordinary-looking electron level at 3.4991 eV with 0.06% high-$k$ weight. The certified model gives 3.4977 eV. An acceptable bound level can therefore coexist with a gap full of spurious ones.

**The marginal model.** Here $E_p$ is set to the unrounded zero of $a'$ in the well, 17.079894 eV, where $l'=-2.177$. The in-plane coefficient $a'_x$ is already slightly negative there, about $-0.015$, so condition 1 fails; at $k_x=0$, used here, that term is absent. Taking $p=\pi/3\ \mathrm{nm^{-1}}$ for a sawtooth envelope confined to the well, the formula above predicts 16.1 and 4.0 meV above $E_c$ for $h=0.05$ and 0.025 nm. The computed values are 15.6 and 4.0 meV. The tuning is delicate: at the rounded $E_p=17.08$ eV, $a'=-3\times10^{-5}$, and the term $12ca'/h^2$ moves these levels to 9.9 and $-18.6$ meV. These are mesh states.

## Optical response and the real device

The $x$-polarized strength for one mirror block is $|\langle c|\partial H/\partial k_x|v\rangle|^2/c$, where the bracket labels denote the electron and hole. At $k_x=0$ the heavy-hole state has half its weight in $X$, so complete envelope overlap gives $P^2/(2c)=E_p/2=7$ eV if remote terms are neglected. The certified well without field gives 6.52 eV and a transition at 3.512 eV.

Now let the well field be 1 MV/cm, or 0.1 V/nm, with opposite barrier fields that make the total potential drop zero. The drop across the well is 0.3 eV, so the certified gap narrows to the interval from 0.15 to 3.25 eV. The transition moves to 3.426 eV, a red shift of 86 meV, and the strength falls to 1.81 eV. Twice the squared overlap of the electron's $S$ envelope with the hole's $X$ envelope, which is 1 for complete overlap, drops from about 0.96 to 0.26. Without field, remote terms lower the strength from the 6.70 eV that this overlap gives to 6.52 eV.

The masses, gaps and fields are in the rough range of nitride wells; $E_p=21$ eV is deliberately high. Real internal fields depend on composition, strain and layer thickness, and can exceed the value used here. Other omissions have these rough sizes:

- An assumed 80 meV increase of the barrier gap, placed in the conduction edge with the electron mass held fixed, moves the electron by 4.6 meV. This gauges only the sensitivity to strain: a barrier grown coherently on GaN is stretched in the plane, which tends to lower its gap instead. Strain in the well is not included.
- A bulk exciton estimate with relative permittivity 9.5 and hole mass 1.0 gives 25 meV of binding.
- A rough gap slope of 0.5 meV/K lowers the gap by 50 meV for 100 K of heating.
- At $10^{12}\ \mathrm{cm^{-2}}$, electron filling is 12 meV at zero temperature, below the 26 meV thermal energy at 300 K. If an equal density of holes is present, fully separated electron and hole sheets would give a screening field of 0.19 MV/cm. This is an upper limit: in the well with the internal field the charges separate partly and screening is not negligible, while without that field they nearly overlap and largely cancel.
- A linear-$k$ valence term of roughly 0.01 eV nm is a matrix element of 5 meV at $k_x=0.5\ \mathrm{nm^{-1}}$. It is off-diagonal, coupling $X$ to $Z$; added to $H_{XZ}$ as $\pm i(0.01\ \mathrm{eV\,nm})k_x$, it moves the top hole by only about 0.1 meV at $k_x=0.5$ and $1\ \mathrm{nm^{-1}}$.

The outer walls matter little for the field-free electron: its density falls by $e^{-2(1.459)(6)}\approx2.5\times10^{-8}$ across a barrier. The top hole's 0.18 meV ordering shift is smaller than the first four estimates in the list and comparable to the linear-$k$ shift, but lower hole levels can be more sensitive: at the same $k_x=1\ \mathrm{nm^{-1}}$, the fourth hole level of the block moves by about 2.5 meV. For keeping the gap of this well clean, the decisive numerical choice is the sign of $a'$; the ordering could matter more where the coefficients jump more strongly or $k_x$ is larger. The remaining values are in the numerical output.

## Computed values

```
Well, each barrier: 3.0, 6.0 nm
Gap well, barrier: 3.40, 4.10 eV
Conduction, valence offset: 0.50, 0.20 eV
Electron mass well, barrier: 0.20, 0.23 m0
A1..A6 well (hbar^2/2m0): -7.2 -0.44 6.7 -3.5 -3.4 -4.9
A1..A6 barrier (hbar^2/2m0): -6.2 -0.38 5.75 -2.8 -2.8 -3.9
Delta1, Delta2, Delta3: 10.0, 6.0, 6.0 meV
hbar^2/2m0: 0.038100 eV nm^2
Fourier cutoff pi/c: 6.042 1/nm
Ep 14.000 eV: a' well, barrier 0.902, 0.946; l' -3.082, -2.785 (hbar^2/2m0)
Ep 17.080 eV: a' well, barrier 0.000, 0.198; l' -2.177, -2.034 (hbar^2/2m0)
Ep 21.000 eV: a' well, barrier -1.148, -0.754; l' -1.024, -1.078 (hbar^2/2m0)
Common t limits, Burt-Foreman: 1.0010 to 1.8093
Common t limits, symmetrized: 0.9370 to 1.4639
Electron at kx=0.5/nm, h=0.025 nm: 3.541699 eV
  extrapolated, matched: 3.541697, 3.541697 eV
  mesh error ratio on halving h: 3.998
Hole at kx=0.5/nm, h=0.025 nm: -0.023682 eV
  extrapolated, matched: -0.023680, -0.023680 eV
  mesh error ratio on halving h: 3.997
Hole at kx=1/nm, h=0.05 nm, BF: -0.038881 eV
Symmetrized minus BF hole energy: 0.1796 meV
Interface slope formula, numerical: 0.15193, 0.15194 meV
Bad-model gap states, h=0.025, 0.0125 nm: 18, 18
Gap-state count from bulk phase: 18.00
Spurious level nearest midgap: 1.7582 eV
Its Fourier peak: 26.81 1/nm
Its bulk roots well, barrier: 21.56, 26.63 1/nm
Smallest high-k weight, central gap states: 0.9713
Bad-model lowest long-wave electron: 3.4991 eV
Its high-k weight: 0.00061
Lowest sawtooth above Ec, h=0.05, 0.025 nm: 15.571, 3.998 meV
Field 0 MV/cm: electron, hole 3.49767, -0.01406 eV
  transition 3.51174 eV; x optical strength 6.5194 eV
  high-k weight electron, hole: 4.41e-05, 4.90e-05
Field 1 MV/cm: electron, hole 3.47565, 0.04979 eV
  transition 3.42586 eV; x optical strength 1.8072 eV
  high-k weight electron, hole: 6.89e-05, 4.93e-04
Rough strain barrier change: 80 meV; electron shift 4.55 meV
Rough relative permittivity, hole mass: 9.5, 1.0 m0
Bulk exciton binding estimate: 25.1 meV
At 1e+12 cm^-2: filling 12.0 meV, screening field 0.190 MV/cm
Thermal energy at 300 K: 25.9 meV
Rough gap drop, 100 K heating at 0.5 meV/K: 50 meV
Rough linear-k term 0.01 eV nm at 0.5/nm: 5.0 meV
Barrier decay 1.459 1/nm; density factor over 6 nm 2.49e-08
```
